# Acid-count noise from Poisson photon absorption and Poisson acid yield: verification in Python

```python
"""Acid shot noise in a photoresist.
Result under test: for N absorbed photons (Poisson, mean n), each releasing an
independent Poisson number K of acids (mean mu), the total A obeys
    relvar(A) / relvar(N) = 1 + 1/mu,   equal to 1.5 for mu = 2,
where relvar = variance / mean**2. Extensions: lateral blur, a finite number G
of acid generators, random generator number, and a capped yield.
Lengths are in nm, energies in eV, dose in mJ/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf
from scipy.stats import binom, geom, poisson


def moments(pmf):
    """Mean and variance of a distribution on 0, 1, 2, ..."""
    values = np.arange(len(pmf))
    mean = np.dot(values, pmf)
    return mean, np.dot((values - mean) ** 2, pmf)


def relvar(pmf):
    mean, variance = moments(pmf)
    return variance / mean**2


def total_pmf(photon_pmf, yield_pmf, size):
    """Distribution of the acid total, adding one photon at a time."""
    result = np.zeros(size)
    current = np.array([1.0])
    for probability in photon_pmf:
        result[:len(current)] += probability * current
        current = np.convolve(current, yield_pmf)[:size]
    return result


mu = 2.0
yield_pmf = poisson.pmf(np.arange(41), mu)

# Main law at several photon means, and at another mean yield.
for test_n in (0.7, 3.0, 12.0):
    photons = poisson.pmf(np.arange(70), test_n)
    for test_mu in (0.5, 2.0):
        one_yield = poisson.pmf(np.arange(41), test_mu)
        acids = total_pmf(photons, one_yield, 500)
        assert abs(relvar(acids) / relvar(photons) - (1 + 1 / test_mu)) < 1e-8

# Other yield laws, and photon counts that are not Poisson.
photons = poisson.pmf(np.arange(50), 3.0)
fixed_two = np.array([0.0, 0.0, 1.0])
fixed_ratio = relvar(total_pmf(photons, fixed_two, 500)) / relvar(photons)
assert abs(fixed_ratio - 1) < 1e-9
geometric = geom.pmf(np.arange(80), 0.5)
geo_ratio = relvar(total_pmf(photons, geometric, 1500)) / relvar(photons)
assert abs(geo_ratio - (1 + relvar(geometric))) < 1e-8
p_success = 0.4
binomial_photons = binom.pmf(np.arange(11), 10, p_success)
binomial_ratio = (relvar(total_pmf(binomial_photons, yield_pmf, 500))
                  / relvar(binomial_photons))
assert abs(binomial_ratio - (1 + 0.5 / (1 - p_success))) < 1e-9

# One yield shared by all photons breaks the independence assumption.
joint = np.outer(photons, yield_pmf)
product = np.outer(np.arange(len(photons)), np.arange(len(yield_pmf)))
shared_mean = np.sum(joint * product)
shared_var = np.sum(joint * (product - shared_mean) ** 2)
shared_ratio = shared_var / shared_mean**2 / relvar(photons)
assert abs(shared_ratio - (1.5 + 3.0 / 2)) < 1e-8

# Example inputs: rough typical values for a resist exposed at 13.5 nm.
wavelength = 13.5
dose = 10.0
absorption = 0.005
thickness = 30.0
side = 10.0
log_slope = 0.15
blur = 2.0
generator_density = 0.2
acid_cost = 10.0

photon_joule = const.h * const.c / (wavelength * const.nano)
photon_ev = photon_joule / const.e
nm2_per_cm2 = (const.centi / const.nano) ** 2
fluence = dose * const.milli / nm2_per_cm2 / photon_joule
fraction = 1 - np.exp(-absorption * thickness)
incident = fluence * side**2
n = incident * fraction

# Random absorption of a Poisson incident count leaves a Poisson count.
incoming = np.arange(80)
for k in range(6):
    thinned = np.sum(poisson.pmf(incoming, 8.0)
                     * binom.pmf(k, incoming, fraction))
    assert abs(thinned - poisson.pmf(k, 8.0 * fraction)) < 1e-11

photon_pmf = poisson.pmf(np.arange(240), n)
acid_pmf = total_pmf(photon_pmf, yield_pmf, 800)
acid_mean, acid_var = moments(acid_pmf)
ratio = relvar(acid_pmf) / relvar(photon_pmf)
assert abs(acid_pmf.sum() - 1) < 1e-10
assert abs(acid_mean - mu * n) < 1e-6
assert abs(acid_var - n * (mu + mu**2)) < 1e-5
assert abs(ratio - 1.5) < 1e-7

# Edge position: linear estimate against the full logarithmic shift.
photon_noise = np.sqrt(relvar(photon_pmf))
acid_noise = np.sqrt(relvar(acid_pmf))
edge_photon = photon_noise / log_slope
edge_acid = acid_noise / log_slope
counts = np.arange(1, len(acid_pmf))
shift = np.log(counts / acid_mean) / log_slope
weights = acid_pmf[1:] / acid_pmf[1:].sum()
shift_mean = np.dot(weights, shift)
edge_full = np.sqrt(np.dot(weights, (shift - shift_mean) ** 2))
# The linear estimate omits terms of relative order 1/n.
assert abs(edge_full / edge_acid - 1) < 0.03

# Exponential dose profile averaged over the width of the counting area.
half_phase = log_slope * side / 2
profile_factor = np.sinh(half_phase) / half_phase
profile_quad = quad(lambda x: np.exp(log_slope * x),
                    -side / 2, side / 2)[0] / side
assert abs(profile_factor - profile_quad) < 1e-10
# Unequal Poisson cells together still give the same noise ratio.
cells = np.convolve(poisson.pmf(np.arange(40), 1.0),
                    poisson.pmf(np.arange(40), 4.0))
cell_ratio = relvar(total_pmf(cells, yield_pmf, 500)) / relvar(cells)
assert abs(cell_ratio - 1.5) < 1e-8

# Lateral blur: two acids of one photon may land in different volumes.
reduced = side / (2 * blur)
pair_axis = erf(reduced) - (1 - np.exp(-reduced**2)) / (
    reduced * np.sqrt(np.pi))


def landing(x):
    """One-axis probability that an acid from x lands in the volume."""
    scale = np.sqrt(2) * blur
    return 0.5 * (erf((side / 2 - x) / scale) + erf((side / 2 + x) / scale))


reach = side / 2 + 10 * blur
pair_quad = quad(lambda x: landing(x) ** 2, -reach, reach)[0] / side
assert abs(pair_axis - pair_quad) < 1e-7
blur_ratio = 1 / mu + pair_axis**2

rng = np.random.default_rng(12345)
trials = 40000
box = side + 10 * blur
photon_density = 0.1
trial = np.repeat(np.arange(trials),
                  rng.poisson(photon_density * box**2, trials))
position = rng.uniform(-box / 2, box / 2, (len(trial), 2))
inside = np.all(np.abs(position) < side / 2, axis=1)
photon_counts = np.bincount(trial[inside], minlength=trials)
released = rng.poisson(mu, len(trial))
acid_trial = np.repeat(trial, released)
acid_position = np.repeat(position, released, axis=0)
acid_position += rng.normal(0, blur, acid_position.shape)
inside = np.all(np.abs(acid_position) < side / 2, axis=1)
acid_counts = np.bincount(acid_trial[inside], minlength=trials)
simulated_ratio = (acid_counts.var() / acid_counts.mean() ** 2
                   / (photon_counts.var() / photon_counts.mean() ** 2))
# Sampling error of the ratio is about one percent.
assert abs(simulated_ratio / blur_ratio - 1) < 0.05

# Depletion: each release attempt picks one of G generators at random.
G = int(round(generator_density * side**2 * thickness))


def mean_power(s, photon_mean):
    """Mean of s**A for the compound Poisson total A."""
    return np.exp(photon_mean * (np.exp(mu * (s - 1)) - 1))


unused = G * mean_power(1 - 1 / G, n)
unused_pairs = G * (G - 1) * mean_power(1 - 2 / G, n)
used_mean = G - unused
used_var = unused_pairs + unused - unused**2
depleted_ratio = used_var / used_mean**2 * n
hit_rate = n * (1 - np.exp(-mu / G))
response = hit_rate / np.expm1(hit_rate)
dose_ratio = depleted_ratio / response**2


def occupancy_pmf(photon_mean):
    """Distribution of used generators, followed attempt by attempt."""
    attempts = total_pmf(poisson.pmf(np.arange(240), photon_mean),
                         yield_pmf, 800)
    used = np.arange(G + 1)
    state = np.zeros(G + 1)
    state[0] = 1.0
    result = np.zeros(G + 1)
    for probability in attempts:
        result += probability * state
        following = state * used / G
        following[1:] += state[:-1] * (1 - used[:-1] / G)
        state = following
    return result


direct_mean, direct_var = moments(occupancy_pmf(n))
assert abs(direct_mean - used_mean) < 1e-5
assert abs(direct_var - used_var) < 1e-4
step = 0.01
upper = moments(occupancy_pmf(n * (1 + step)))[0]
lower = moments(occupancy_pmf(n * (1 - step)))[0]
numeric_response = np.log(upper / lower) / np.log((1 + step) / (1 - step))
assert abs(numeric_response - response) < 1e-4

# Random generator number, with the mean yield proportional to it.
small_n, small_G = 3.0, 6
small_photons = poisson.pmf(np.arange(26), small_n)
mixed = np.zeros(500)
for number in range(36):
    local_yield = poisson.pmf(np.arange(61), mu * number / small_G)
    mixed += (poisson.pmf(number, small_G)
              * total_pmf(small_photons, local_yield, 500))
mixed_ratio = relvar(mixed) * small_n
assert abs(mixed_ratio - (1 + 1 / mu + (small_n + 1) / small_G)) < 1e-6
generator_ratio = 1 + 1 / mu + (n + 1) / G

# Finite photon energy caps the number of acids from one photon.
cap = int(photon_ev // acid_cost)
capped_yield = yield_pmf[:cap + 1].copy()
capped_yield[cap] += yield_pmf[cap + 1:].sum()
capped_ratio = (relvar(total_pmf(photon_pmf, capped_yield, 800))
                / relvar(photon_pmf))
assert abs(capped_ratio - (1 + relvar(capped_yield))) < 1e-7

print(f"wavelength: {wavelength:.1f} nm")
print(f"edge dose: {dose:.1f} mJ/cm2")
print(f"absorption coefficient: {absorption:.4f} 1/nm")
print(f"film thickness: {thickness:.1f} nm")
print(f"counting side: {side:.1f} nm")
print(f"mean acids per photon: {mu:.1f}")
print(f"photon energy: {photon_ev:.2f} eV")
print(f"incident photons per area: {fluence:.3f} 1/nm2")
print(f"incident photons on area: {incident:.1f}")
print(f"absorbed fraction: {fraction:.4f}")
print(f"mean absorbed photons: {n:.2f}")
print(f"mean acids: {acid_mean:.2f}")
print(f"acid variance: {acid_var:.2f}")
print(f"photon relative variance: {relvar(photon_pmf):.6f}")
print(f"acid relative variance: {relvar(acid_pmf):.6f}")
print(f"relative variance ratio: {ratio:.6f}")
print(f"photon relative std: {100 * photon_noise:.2f} %")
print(f"acid relative std: {100 * acid_noise:.2f} %")
print(f"relative std ratio: {acid_noise / photon_noise:.4f}")
print(f"zero-acid photon probability: {yield_pmf[0]:.4f}")
print(f"ratio, fixed yield two: {fixed_ratio:.4f}")
print(f"binomial success probability: {p_success:.2f}")
print(f"ratio, binomial photons: {binomial_ratio:.4f}")
print(f"ratio, shared yield at n=3: {shared_ratio:.4f}")
print(f"log slope at edge: {log_slope:.3f} 1/nm")
print(f"edge std, photon noise only: {edge_photon:.3f} nm")
print(f"edge std, acid noise: {edge_acid:.3f} nm")
print(f"edge std, full logarithm: {edge_full:.3f} nm")
print(f"mean-count factor from dose profile: {profile_factor:.4f}")
print(f"blur std per axis: {blur:.1f} nm")
print(f"one-axis pair probability Q: {pair_axis:.4f}")
print(f"ratio with blur: {blur_ratio:.4f}")
print(f"ratio with blur, simulated: {simulated_ratio:.3f}")
print(f"generator density: {generator_density:.2f} 1/nm3")
print(f"generators in volume: {G:d}")
print(f"mean acids with depletion: {used_mean:.2f}")
print(f"used generator fraction: {used_mean / G:.4f}")
print(f"ratio with depletion: {depleted_ratio:.4f}")
print(f"logarithmic dose response: {response:.4f}")
print(f"dose-referred ratio, depletion: {dose_ratio:.4f}")
print(f"ratio, random generator number: {generator_ratio:.4f}")
print(f"assumed energy per acid: {acid_cost:.1f} eV")
print(f"yield cap: {cap:d} acids per photon")
print(f"ratio with capped yield: {capped_ratio:.6f}")
print("tests ok")
```

Running it gives:

```
wavelength: 13.5 nm
edge dose: 10.0 mJ/cm2
absorption coefficient: 0.0050 1/nm
film thickness: 30.0 nm
counting side: 10.0 nm
mean acids per photon: 2.0
photon energy: 91.84 eV
incident photons per area: 6.796 1/nm2
incident photons on area: 679.6
absorbed fraction: 0.1393
mean absorbed photons: 94.66
mean acids: 189.33
acid variance: 567.98
photon relative variance: 0.010564
acid relative variance: 0.015846
relative variance ratio: 1.500000
photon relative std: 10.28 %
acid relative std: 12.59 %
relative std ratio: 1.2247
zero-acid photon probability: 0.1353
ratio, fixed yield two: 1.0000
binomial success probability: 0.40
ratio, binomial photons: 1.8333
ratio, shared yield at n=3: 3.0000
log slope at edge: 0.150 1/nm
edge std, photon noise only: 0.685 nm
edge std, acid noise: 0.839 nm
edge std, full logarithm: 0.848 nm
mean-count factor from dose profile: 1.0964
blur std per axis: 2.0 nm
one-axis pair probability Q: 0.7744
ratio with blur: 1.0996
ratio with blur, simulated: 1.087
generator density: 0.20 1/nm3
generators in volume: 600
mean acids with depletion: 162.14
used generator fraction: 0.2702
ratio with depletion: 1.1490
logarithmic dose response: 0.8507
dose-referred ratio, depletion: 1.5876
ratio, random generator number: 1.6594
assumed energy per acid: 10.0 eV
yield cap: 9 acids per photon
ratio with capped yield: 1.499811
tests ok
```
